# Critical thickness of a strained film from threading-dislocation force balance

A crystalline film of thickness \(h\) has grown coherently on a thick substrate, so that its in-plane lattice spacing is stretched to that of the substrate. The misfit is \(f=(a_s-a_f)/a_f\), where \(a_s\) and \(a_f\) are the unstrained lattice parameters of substrate and film. It is small and, for definiteness, positive. Both materials are elastically isotropic with the same shear modulus \(\mu\) and Poisson ratio \(\nu\).

A dislocation already present in the substrate continues through the film to the free surface. Its part inside the film is called the threading arm. If the arm moves sideways, it leaves a straight misfit dislocation at the interface.

Take \(x\) in the interface and normal to the misfit line, \(y\) towards the free surface, and \(z\) along the misfit line in the direction of the arm's advance. The Burgers vector is \(\mathbf b=(b_x,b_y,b_z)\), with length \(b\), \(b_x=b\cos\lambda>0\) and \(b_z=b\cos\beta\). It is the displacement gained on a right-handed circuit about the line direction \(\boldsymbol\xi\). The Peach-Koehler force per length is then \((\boldsymbol\sigma\mathbf b)\times\boldsymbol\xi\). For a compressed film, replace \(f\) by \(|f|\) and reverse \(\mathbf b\).

## (a) What stress does coherency produce?

**Solution.** The in-plane strains are \(\varepsilon_{xx}=\varepsilon_{zz}=f\), and the free surface requires \(\sigma_{yy}=0\). With the Lamé constant \(\Lambda=2\mu\nu/(1-2\nu)\), Hooke's law gives

\[
0=\Lambda(2f+\varepsilon_{yy})+2\mu\varepsilon_{yy},\qquad
\varepsilon_{yy}=-\frac{2\Lambda f}{\Lambda+2\mu}=-\frac{2\nu f}{1-\nu}.
\]

The last step uses \(\Lambda/(\Lambda+2\mu)=\nu/(1-\nu)\). Subtracting \(\sigma_{yy}=0\) from \(\sigma_{xx}\) removes the common dilatation term:

\[
\sigma\equiv\sigma_{xx}=\sigma_{zz}=2\mu(f-\varepsilon_{yy})
=\frac{2\mu(1+\nu)}{1-\nu}f .
\]

The film is in biaxial tension for \(f>0\).

## (b) What force does this stress exert on the threading arm?

**Solution.** The stress is uniform, and \(\boldsymbol\sigma\mathbf b=\sigma(b_x,0,b_z)\). Integrating the Peach-Koehler force along the arm, from the interface to the surface, gives

\[
\mathbf F=(\boldsymbol\sigma\mathbf b)\times\int d\mathbf r
=\sigma(b_x,0,b_z)\times(L_x,h,L_z).
\]

Here \((L_x,h,L_z)\) joins the ends of the arm. The component along the advance direction is

\[
F_z=\sigma b_xh=\sigma bh\cos\lambda .
\]

The shape of the arm drops out, because only its vertical extent enters this component.

An energy argument gives the same force. For in-plane strains \(e_x,e_z\) and a free surface, repeating (a) gives \(\sigma_{xx}=2\mu(e_x+\nu e_z)/(1-\nu)\). This is the derivative with respect to \(e_x\) of the energy density

\[
w=\frac{\mu}{1-\nu}(e_x^2+e_z^2+2\nu e_xe_z).
\]

A small number \(\rho\) of misfit lines per unit length along \(x\) lowers the mean strain to \(e_x=f-\rho b_x\). The initial energy release per length of line is therefore

\[
-\left.\frac{d(hw)}{d\rho}\right|_{\rho=0}
=hb_x\left.\frac{\partial w}{\partial e_x}\right|_{e_x=e_z=f}=\sigma hb_x .
\]

Only the first few misfit lines are described here; interactions between lines are not included.

## (c) What are the stresses of a straight dislocation in an infinite crystal?

**Solution.** Put the line at the origin, let \(r^2=x^2+y^2\), and let \(\theta\) be the polar angle. For the component \(b_x\), define \(c=b_x/[4\pi(1-\nu)]\) and take

\[
u_x=c\left[2(1-\nu)\theta+\frac{xy}{r^2}\right],\quad
u_y=-\frac c2\left[(1-2\nu)\ln r^2+\frac{x^2-y^2}{r^2}\right].
\]

One circuit raises \(u_x\) by \(4\pi(1-\nu)c=b_x\) and leaves \(u_y\) unchanged, as required. Differentiation gives

\[
\varepsilon_{xx}=\frac{cy}{r^4}\left[-2(1-\nu)r^2+y^2-x^2\right],
\]
\[
\varepsilon_{yy}=\frac{cy}{r^4}\left[-(1-2\nu)r^2+2x^2\right],\qquad
2\varepsilon_{xy}=\frac{2cx(x^2-y^2)}{r^4}.
\]

The dilatation is \(-2(1-2\nu)cy/r^2\), so its contribution to each normal stress is \(-4\mu\nu cy/r^2\). With \(D_x=2\mu c=\mu b_x/[2\pi(1-\nu)]\), Hooke's law yields

\[
\sigma_{xx}=-D_x\frac{y(3x^2+y^2)}{r^4},\quad
\sigma_{yy}=D_x\frac{y(x^2-y^2)}{r^4},\quad
\sigma_{xy}=D_x\frac{x(x^2-y^2)}{r^4}.
\]

These are \(\partial_y^2\psi\), \(\partial_x^2\psi\) and \(-\partial_x\partial_y\psi\) for \(\psi=-D_xy\ln r\). Equality of mixed derivatives then ensures equilibrium away from the line. The first derivatives of \(\psi\) are single-valued, so the line carries no net force.

For \(b_y\), rotate the solution with \(x'=y,\ y'=-x\). Then \(\sigma_{yy}=\sigma_{x'x'}\) and \(\sigma_{xy}=-\sigma_{x'y'}\). With \(D_y=\mu b_y/[2\pi(1-\nu)]\),

\[
\sigma_{yy}=D_y\frac{x(x^2+3y^2)}{r^4},\qquad
\sigma_{xy}=D_y\frac{y(x^2-y^2)}{r^4}.
\]

For \(b_z\), \(u_z=b_z\theta/(2\pi)\) gives \(\sigma_{yz}=\mu b_zx/(2\pi r^2)\).

## (d) How strongly does the free surface attract the misfit line?

**Solution.** Keep the line at the origin and put the surface at \(y=h\). The infinite-crystal field leaves a traction \(\mathbf t=(\sigma_{xy},\sigma_{yy},\sigma_{yz})\) there. A free surface has none, so distributed forces \(-\mathbf t\,dx\) must be added.

At displacement \(\mathbf R\) from a surface line force \(\mathbf p\), the added stresses are

\[
\sigma_{ij}=-\frac{2}{\pi}\frac{(\mathbf p\cdot\mathbf R)R_iR_j}{R^4},\qquad
\sigma_{iz}=-\frac{p_zR_i}{\pi R^2},\qquad i,j=x,y .
\]

In \(\mathbf p\cdot\mathbf R\) only the in-plane components enter. To justify the first expression, note that its only polar component is \(\sigma_{RR}=-2(\mathbf p\cdot\hat{\mathbf R})/(\pi R)\). It satisfies equilibrium because \(R\sigma_{RR}\) is independent of \(R\), and compatibility because the in-plane trace is harmonic. The rest of the surface is free because \(\mathbf R\) lies in it. On a half-circle the resultant is

\[
-\frac2\pi\int(\mathbf p\cdot\hat{\mathbf R})\hat{\mathbf R}\,d\vartheta=-\mathbf p,
\]

which balances the applied force. The second expression follows from a displacement proportional to \(\ln R\), and its half-circle resultant is \(-p_z\).

From a surface point to the dislocation, \(\mathbf R=-(x,h)\). Writing \(\mathbf X=(x,h)\) and now \(r^2=x^2+h^2\), the in-plane correction at the dislocation is

\[
\sigma^{\rm im}_{ij}=-\frac2\pi\int_{-\infty}^{\infty}
\frac{(xt_x+ht_y)X_iX_j}{r^4}\,dx .
\]

The stresses from (c) give

\[
xt_x+ht_y=D_x\frac{x^2-h^2}{r^2}+D_y\frac{2xh}{r^2}.
\]

In \(\sigma^{\rm im}_{xx}\) the \(D_y\) term is odd and vanishes; in \(\sigma^{\rm im}_{xy}\) the \(D_x\) term is odd and vanishes. With \(x=h\tan\varphi\),

\[
\int\frac{x^4}{r^6}dx=\frac{3\pi}{8h},\quad
\int\frac{x^2}{r^6}dx=\frac{\pi}{8h^3},\quad
\int\frac{x^2}{r^4}dx=\frac{\pi}{2h}.
\]

Hence

\[
\sigma^{\rm im}_{xx}=-\frac{2D_x}{\pi}\left(\frac{3\pi}{8h}-\frac{\pi}{8h}\right)=-\frac{D_x}{2h},
\]
\[
\sigma^{\rm im}_{xy}=-\frac{4D_yh^2}{\pi}\frac{\pi}{8h^3}=-\frac{D_y}{2h},
\qquad
\sigma^{\rm im}_{xz}=-\frac1\pi\int\frac{xt_z}{r^2}dx=-\frac{\mu b_z}{4\pi h}.
\]

For \(\boldsymbol\xi=\hat{\mathbf z}\), the vertical Peach-Koehler force is \(-(\boldsymbol\sigma^{\rm im}\mathbf b)_x\). Thus

\[
F_y=\frac{\mu}{4\pi h}\left[\frac{b_x^2+b_y^2}{1-\nu}+b_z^2\right]=\frac Kh,
\qquad
K=\frac{\mu b^2(1-\nu\cos^2\beta)}{4\pi(1-\nu)}.
\]

The last form follows from \(b_x^2+b_y^2=b^2(1-\cos^2\beta)\) and \(b_z^2=b^2\cos^2\beta\). The positive sign means attraction towards the surface.

## (e) What is the energy of the misfit line, and when is the arm in balance?

**Solution.** Moving the line deeper by \(dh\) requires work \(K\,dh/h\). Its energy per length is therefore

\[
E(h)=K\ln\frac{\alpha h}{b}.
\]

The integration constant has been written as a core parameter \(\alpha\). Linear elasticity alone cannot fix it, because the field is singular on the line. Besides the core energy, \(\alpha\) absorbs depth-independent elastic terms that depend on the direction of \(\mathbf b\) and on how the core is cut off, so one value need not serve every dislocation character. The convention \(\alpha=e\), used below, sets \(E(b)=K\).

When the arm advances by \(dz\), it keeps its shape and its own energy is unchanged. The new misfit segment costs \(E(h)dz\), while the coherency stress does work \(\sigma bh\cos\lambda\,dz\). The line tension in the balance is thus the energy per length of the misfit segment, which pulls the arm back. At \(h=h_c\),

\[
\frac{2\mu(1+\nu)}{1-\nu}f\,bh_c\cos\lambda
=\frac{\mu b^2(1-\nu\cos^2\beta)}{4\pi(1-\nu)}\ln\frac{\alpha h_c}{b}.
\]

Cancelling \(\mu b/(1-\nu)\) and dividing by \(2(1+\nu)f\cos\lambda\) gives the Matthews-Blakeslee equation. For \(\alpha=e\),

\[
\boxed{h_c=\frac{b(1-\nu\cos^2\beta)}{8\pi(1+\nu)f\cos\lambda}
\left(\ln\frac{h_c}{b}+1\right)}.
\]

The shear modulus cancels because it scales both forces equally. This holds for isotropic film and substrate with equal moduli; in a cubic crystal the biaxial modulus and the line-energy coefficient involve different combinations of the elastic constants.

For a pure screw misfit line, \(\cos\lambda=0\). It has line energy but relieves no normal misfit, so this balance gives no finite critical thickness.

## (f) Does the implicit equation always have a solution?

**Solution.** Let \(X=h/b\) and

\[
k=\frac{1-\nu\cos^2\beta}{8\pi(1+\nu)f\cos\lambda}.
\]

For general \(\alpha\), the difference between driving force and tension has the sign of

\[
g(X)=X-k\ln(\alpha X).
\]

Since \(g'=1-k/X\) and \(g''=k/X^2>0\), its single minimum is \(g(k)=k[1-\ln(\alpha k)]\). There are two roots if \(\alpha k>e\), one if \(\alpha k=e\), and none if \(\alpha k<e\).

To write the roots explicitly, set \(w=-X/k\). Exponentiating \(X/k=\ln(\alpha X)\) gives \(\alpha X=e^{-w}\), or \(we^w=-1/(\alpha k)\). The upper root is

\[
h_c=-kb\,W_{-1}\!\left(-\frac1{\alpha k}\right),
\]

where \(W_{-1}\) is the lower real branch of the Lambert function.

With \(\alpha=e\), two roots require \(k>1\). Then \(g(1)=1-k<0\), so one root lies below \(b\) and the other above it. The lower root has no continuum meaning. Between the roots tension wins; above the upper root the arm advances.

At \(k=1\) the roots merge at \(h=b\). The corresponding misfit is

\[
f_{\max}=\frac{1-\nu\cos^2\beta}{8\pi(1+\nu)\cos\lambda}.
\]

Above \(f_{\max}\) the equation has no root. The merging occurs at a thickness of one Burgers vector, where continuum elasticity and the core convention are unreliable. The missing root therefore does not prove that a coherent layer cannot exist.

## (g) Find the critical thickness for a 60° dislocation at 1% misfit.

Take \(\mu=50\) GPa, \(\nu=0.30\), \(b=0.40\) nm and \(\alpha=e\) as round model parameters. The film is an fcc or diamond-type crystal with a (001) surface. The misfit line is along \([110]\), and \(\mathbf b\) is along \([011]\).

**Solution.** The in-plane normal to the line is \([\bar110]\). The scalar products of unit vectors give \(\cos\lambda=\cos\beta=1/2\), so both angles are 60°. Then

\[
k=\frac{1-0.30\times0.25}{8\pi\times1.30\times0.01\times0.5}=5.662,
\qquad kb=2.265\ {\rm nm}.
\]

The equation \(h=2.265\,[\ln(h/0.40)+1]\), with \(h\) in nm, can be solved by repeated substitution. Starting at 4.00 nm gives 7.48, 8.90, 9.29 and 9.39 nm, and then converges to

\[
h_c=9.42\ {\rm nm}=94.2\ \text{Å}.
\]

The slope of the iteration map at the root is \(kb/h_c=1/[\ln(h_c/b)+1]=0.240\). Each late step therefore leaves about 24% of the previous error.

The two forces can be evaluated separately. The stress is \(\sigma=1.857\) GPa and \(K=0.841\) nN. Since 1 GPa nm² is 1 nN,

\[
\sigma b h_c\cos\lambda=1.857\times0.20\times9.42=3.50\ {\rm nN},
\]
\[
K\left(\ln\frac{h_c}{b}+1\right)=0.841\times4.159=3.50\ {\rm nN}.
\]

At \(h_c/2\), the driving force is 1.75 nN and the tension 2.92 nN, so the arm is pulled back. At \(2h_c\), they are 7.00 and 4.08 nN, so it advances. Doubling the thickness doubles the drive but adds only \(K\ln2\) to the tension.

The lower root is 0.158 nm, less than \(b\), and is discarded. For these parameters \(f_{\max}=5.66\%\).

## (h) How does the critical thickness respond to misfit and to the core parameter?

**Solution.** For \(\alpha=e\), put \(L=\ln(h_c/b)+1\). The equation is \(h_c/L=kb\), with \(k\propto1/f\). Taking logarithmic differentials and using \(d\ln L=d\ln h_c/L\),

\[
\left(1-\frac1L\right)d\ln h_c=-d\ln f,
\qquad
\frac{d\ln h_c}{d\ln f}=-\left[1+\frac1{\ln(h_c/b)}\right].
\]

At 1% misfit the exponent is \(-1.32\). Solving the force balance numerically at other misfits gives:

| \(f\) (%) | \(h_c\) (nm) | \(h_c/b\) |
|---|---|---|
| 0.25 | 53.4 | 133 |
| 0.50 | 22.9 | 57.1 |
| 1.00 | 9.42 | 23.6 |
| 2.00 | 3.63 | 9.1 |
| 4.00 | 1.2 | 2.9 |

Doubling the misfit from 1% to 2% reduces \(h_c\) by a factor 2.6 rather than 2. A thinner film also has a smaller logarithmic tension, which lowers the balance thickness further. As \(f\to0\), \(h_c/b\) grows and the exponent approaches \(-1\), but only logarithmically. At 4%, \(h_c\) is about three Burgers vectors, so the continuum value is at best a rough guide.

For the core parameter, differentiate \(X=k\ln(\alpha X)\) at fixed \(k\):

\[
dX=k\left(d\ln\alpha+\frac{dX}{X}\right),\qquad
\frac{d\ln h_c}{d\ln\alpha}=\frac{k}{X-k}.
\]

At the 1% example this is \(5.662/(23.55-5.662)=0.317\). Numerical solutions for \(\alpha=2,e,4\) are 8.5, 9.4 and 10.6 nm. Relative to \(\alpha=e\), the outer choices change the result by about \(-10\%\) and \(+12\%\). The wider choices \(\alpha=1\) and \(\alpha=8\), also in use, give 6.2 and 12.5 nm, about \(-34\%\) and \(+33\%\). At 1% misfit, the choice of core convention alone can thus shift \(h_c\) by a tenth to a third; the three-digit values given here serve only to check the arithmetic. For \(\alpha=e\), the sensitivity \(k/(X-k)\) equals \(1/\ln(h_c/b)\), so it is greater at larger misfit, where \(h_c\) is smaller.

The balance also assumes that a threading dislocation is available and can glide. Lattice friction would add a resisting force that also grows with the length of the arm. It would postpone the advance to a greater thickness or, if strong enough, prevent it. If no threading dislocation is present, nucleation must be treated separately. Surface-step energy, interactions with other dislocations and cubic anisotropy are absent as well. For the geometry of (g) at 1% misfit and \(\alpha=e\), the cubic elastic constants of Si, Ge or GaAs raise \(h_c/b\) by roughly a third or more, and those of Cu nearly double it. The balance is also an equilibrium condition: in diamond-type semiconductors glide and nucleation are thermally activated, and films grown at moderate temperature can stay coherent far above \(h_c\). Within these limits, \(h_c\) marks the thickness above which an existing isolated arm lowers the total energy by extending a misfit line.
